## Response of the heterojunction barrier at high current

### Model and conventions

An npn double-heterojunction transistor has a GaAsSb base at $x<0$, an InP collector of donor density $N_C$ at $0<x<W_C$, and an n$^+$ subcollector beyond. Electrons travel in the $+x$ direction. $J$ is the magnitude of their current density, $q>0$ the elementary charge, and $E$ the $x$ component of the field, so $E<0$ drives electrons towards the subcollector.

The premises are:

- Electrons cross the whole collector at constant velocity $v_s$, so their density is $J/(qv_s)$.
- The potential rises by $V=V_{bi}+V_{CB}$ across $W_C$. Potential drops in the base and subcollector are neglected.
- The InP valence-band edge lies $\Delta E_v$ below that of the base at the interface, and holes add no appreciable charge to the collector.

### From field reversal to barrier

The net charge density in the collector is $-r$, with

$$r=\frac{J}{v_s}-qN_C .$$

Gauss's law gives $E(x)=E_0-rx/\varepsilon$. The condition $\int_0^{W_C}E\,dx=-V$ then fixes the interface field:

$$E_0=\frac{rW_C}{2\varepsilon}-\frac{V}{W_C}.$$

It changes sign at

$$J_K=qv_s\left[N_C+\frac{2\varepsilon V}{qW_C^2}\right].$$

For $J>J_K$ the field near the base is positive and pushes electrons back. It vanishes at $x_m=\varepsilon E_0/r$, where the conduction-band edge has risen above its value at the collector side of the interface by $q\phi$:

$$\phi=\int_0^{x_m}E\,dx=\frac{\varepsilon E_0^2}{2r}.$$

One voltage collects the space charge and the thickness:

$$K=\frac{rW_C^2}{2\varepsilon},\qquad \phi=\frac{(K-V)^2}{4K},\qquad \frac{x_m}{W_C}=\frac{K-V}{2K}\qquad (K>V).$$

If holes could instead enter freely and hold the field at zero over $0<x<x_i$, the remaining collector would carry $V$, so that $r(W_C-x_i)^2/(2\varepsilon)=V$. The base would be pushed out by $x_i=W_C(1-\sqrt{V/K})$. Blocking the holes replaces this neutral region by the barrier.

The band gaps add a step at the interface. The base conduction-band edge lies above the collector edge by

$$\delta=\Delta E_v+E_{g,B}-E_{g,C}.$$

For $q\phi>\delta$, the barrier top therefore stands above the base conduction-band edge by $B=q\phi-\delta$.

### The question

The reference device has $W_C=$ 150 nm, $N_C=$ 3 × 10¹⁶ cm$^{-3}$, $V_{CB}=$ 0.3 V and $\Delta E_v=$ 0.77 eV. It carries $J=$ 9 × 10⁵ A/cm² at 300 K. The model assumes $v_s=$ 3 × 10⁷ cm/s, $V_{bi}=$ 0.7 V and a base gap $E_{g,B}=$ 0.7 eV. For InP, the compiled values are a relative permittivity of 12.34 (Rakita 2019) and a gap of 1.35 eV (Wing 2021).

With $J$ held fixed, how do $J_K$, $\phi$ and $B$ respond to each of these changes, made one at a time?

1. $V_{CB}$ is raised to 0.5 V.
2. $N_C$ is raised to 6 × 10¹⁶ cm$^{-3}$.
3. $W_C$ is reduced to 120 nm.
4. $v_s$ falls to 2.7 × 10⁷ cm/s.
5. $\Delta E_v$ is reduced to 0.7 eV at fixed gaps, with $V_{CB}$ readjusted to keep $V$ fixed.

### Prediction by reasoning

The signs follow from two derivatives, valid for $K>V$:

$$\frac{\partial\phi}{\partial V}=-\frac{K-V}{2K}=-\frac{x_m}{W_C}<0,\qquad
\frac{\partial\phi}{\partial K}=\frac14\left(1-\frac{V^2}{K^2}\right)>0 .$$

**Change 1** strengthens the forward-driving field. $J_K$ rises and $\phi$ falls. The barrier loses the fraction $x_m/W_C$ of a small added voltage, because that is the fraction of the collector lying before the barrier top.

**Change 2** compensates more of the electron charge. It lowers $r$ and hence $K$, so $J_K$ rises and $\phi$ falls.

**Change 3** acts through $K\propto W_C^2$. The same charge density bends the bands less over a shorter distance, so $J_K$ rises and $\phi$ falls.

**Change 4** has the opposite sign. Slower electrons must be denser to carry the same current. Thus $r$ and $K$ rise, $\phi$ grows, and $J_K$ falls in proportion to $v_s$.

**Change 5** leaves $J_K$ and $\phi$ unaltered, since neither contains $\Delta E_v$ at fixed $V$. The step $\delta$ shrinks by the reduction in $\Delta E_v$, however, so $B$ rises by that amount.

For the size, multiply the relevant derivative at the reference point by the change in $V$ or $K$. The second derivatives are $1/(2K)$ with respect to $V$ and $V^2/(2K^3)$ with respect to $K$. Both are positive, so this tangent estimate overstates a decrease of $\phi$ and understates an increase.

### Calculation

The reference state has $V=$ 1.00 V and $K=$ 2.59 V. Its interface field is $E_0=$ 106 kV/cm, and its barrier top lies at $x_m=$ 46.1 nm. With free hole entry, the pushed-out width would be 56.9 nm. The conduction-band step is $\delta=$ 0.120 eV.

The two derivatives are $\partial\phi/\partial V=$ −0.307 and $\partial\phi/\partial K=$ 0.213. In the table, $\Delta\phi$ is measured from the reference state.

| Case | $J_K$ (A/cm²) | Tangent $\Delta\phi$ (mV) | Calculated $\Delta\phi$ (mV) | $\phi$ (mV) | $B$ (meV) |
|---|---:|---:|---:|---:|---:|
| Reference | 4.36 × 10⁵ | 0 | 0 | 245 | 125 |
| 1. Higher $V_{CB}$ | 4.94 × 10⁵ | −61.5 | −57.6 | 187 | 67.3 |
| 2. Higher $N_C$ | 5.80 × 10⁵ | −105 | −101 | 144 | 23.9 |
| 3. Smaller $W_C$ | 5.99 × 10⁵ | −199 | −179 | 65.6 | none |
| 4. Smaller $v_s$ | 3.92 × 10⁵ | 73.1 | 74.5 | 319 | 199 |
| 5. Smaller $\Delta E_v$ | 4.36 × 10⁵ | 0 | 0 | 245 | 195 |

All calculated signs agree with the reasoning. Among these changes, thinning the collector lowers $\phi$ most. It leaves $J>J_K$, so the interface field is still reversed, but $q\phi<\delta$ and the barrier top no longer rises above the base conduction-band edge.

This separates two thresholds. Field reversal begins at $J_K$, while $B$ becomes positive when $q\phi=\delta$. Taking the root with $K>V$ gives

$$K_B=V+\frac{2\delta}{q}+2\sqrt{\frac{\delta}{q}\left(V+\frac{\delta}{q}\right)},\qquad
J_B=v_s\left(qN_C+\frac{2\varepsilon K_B}{W_C^2}\right).$$

For the reference device, $J_B=$ 7.19 × 10⁵ A/cm², compared with $J_K=$ 4.36 × 10⁵ A/cm².

### Checking that holes remain blocked

The barrier that raises the conduction band also raises the valence band. At $x_m$ the hole barrier measured from the base valence edge is reduced to $\Delta E_v-q\phi$. Let the base hole Fermi level lie an assumed $\zeta=$ 0.1 eV below that edge, and let InP have an assumed effective valence-band density of states $N_v=$ 10¹⁹ cm$^{-3}$. For blocked holes in equilibrium with the base, Boltzmann statistics in the collector give

$$p(x_m)=N_v\exp\left[-\frac{\Delta E_v-q\phi-\zeta}{k_BT}\right].$$

This is 7.22 × 10¹¹ cm$^{-3}$ in the reference state and 1.08 × 10¹³ cm$^{-3}$ after change 5. The corresponding net negative charge density, expressed as $r/q$, is 1.57 × 10¹⁷ cm$^{-3}$ in both cases. In every table row $p(x_m)$ is below one thousandth of $r/q$, consistent with the neglect of hole charge. Reducing $\Delta E_v$ thus weakens hole blocking exponentially, even while the calculated $\phi$ stays fixed.